# Hyperfine mixing and the linear Zeeman shift of the 87Sr clock line

In the model of $^{87}$Sr worked out below, a magnetic field shifts each sublevel of the ground state $^1S_0$ by about 185 Hz/G per unit $m$, and each sublevel of the clock state $^3P_0$ by about 299 Hz/G. Both states have $J=0$, and both contain the same nucleus. If the nuclear moment were the only source of the shift, the two slopes would agree. Their difference, about 114 Hz/G in this model and about 108 Hz/G as measured, is electronic: the nucleus mixes a little $^3P_1$ into $^3P_0$.

## Model and conventions

The excited states belong to the configuration $5s5p$. Energies are divided by $h$, angular momenta are in units of $\hbar$, and $b=\mu_B/h$. The Hamiltonian is

$$H=XP_s+\zeta\,\mathbf l\cdot\mathbf s_p+a_s\mathbf I\cdot\mathbf s_s+a_p\mathbf I\cdot\mathbf N+bB(L_z+g_sS_z)-\frac{\mu_I}{Ih}I_zB .$$

Here $\mathbf s_s$ and $\mathbf s_p$ are the spins of the two electrons, $\mathbf S$ is their sum, and $\mathbf L=\mathbf l$ belongs to the p electron. $P_s$ projects on the spin singlet, $X$ is the singlet's offset from the triplet centre, and $\zeta$ is the spin-orbit parameter. The s electron has a contact interaction. The p electron acts on the nucleus through

$$\mathbf N=\mathbf l-\mathbf s_p+3\mathbf n(\mathbf n\cdot\mathbf s_p),$$

where $\mathbf n$ is the unit vector from nucleus to electron. One radial parameter $a_p$ serves the orbital and spin parts of $\mathbf N$. Diamagnetic shielding and other configurations are left out. The ground state is taken as a pure $^1S_0$ state, with $L=S=0$.

A $g$ factor is defined by $E/h=g\,b\,mB$, where $m$ is the projection of $\mathbf F=\mathbf I+\mathbf J$.

**Theorem.** Let $\Delta_1,\Delta_2>0$ be the heights of $^3P_1$ and $^1P_1$ above $^3P_0$. Let $\alpha$ and $\beta$ be the triplet and singlet amplitudes of the level called $^3P_1$. To first order in the hyperfine interaction and in $B$, the state $^3P_0$ has, beyond its nuclear Zeeman energy, the energy $\kappa mB$ with

$$\kappa=2(g_s-1)b\sqrt{\tfrac23}\left(\frac{\alpha h_1}{\Delta_1}-\frac{\beta h_2}{\Delta_2}\right), \tag{1}$$

$$h_1=-\sqrt{\tfrac23}\,\alpha C+\beta D,\qquad h_2=\sqrt{\tfrac23}\,\beta C+\alpha D,$$

$$C=\frac{a_s-3a_p}{2},\qquad D=\frac{a_s/2-a_p}{\sqrt3}.$$

The state $^1S_0$ has no such term at this order. The clock line with $\Delta m=0$ therefore shifts by $\kappa mB$, and the $g$ factors differ by $\kappa/b$.

## Lemma 1: the electronic states

Let $|S\rangle$ be the spin singlet and define $|T_i\rangle=2s_{s,i}|S\rangle$. These three states are orthonormal triplets. Since $\mathbf S|S\rangle=0$, the commutator $[S_i,s_{s,j}]=i\epsilon_{ijk}s_{s,k}$ gives $S_iT_j=i\epsilon_{ijk}T_k$, with repeated indices summed. Also $s_{p,i}|S\rangle=-\tfrac12T_i$. The real p orbitals obey $l_ip_j=i\epsilon_{ijk}p_k$. Define

$$|0\rangle=\frac{1}{\sqrt3}T_kp_k,\quad |1_k\rangle=\frac{i}{\sqrt2}\epsilon_{kij}T_ip_j,\quad |s_k\rangle=|S\rangle p_k .$$

These are $^3P_0$, the pure triplet $^3P_1$ and the pure singlet $^1P_1$.

**Claim.** The state $^3P_0$ lies at $-\zeta$, $^3P_2$ lies at $\zeta/2$, and the two $J=1$ levels follow from

$$\begin{pmatrix}-\zeta/2&\zeta/\sqrt2\\ \zeta/\sqrt2&X\end{pmatrix}.$$

**Proof.** Within the triplet, $\mathbf s_p$ acts as $\mathbf S/2$, and $\lambda=\mathbf l\cdot\mathbf S=[J(J+1)-4]/2$ equals $-2,-1,1$ for $J=0,1,2$. Multiplication by $\zeta/2$ gives the triplet energies. On the singlet,

$$\mathbf l\cdot\mathbf s_p|s_k\rangle=-\tfrac12T_i\,i\epsilon_{ikj}p_j=\tfrac i2\epsilon_{kij}T_ip_j=\tfrac1{\sqrt2}|1_k\rangle,$$

because $\epsilon_{ikj}=-\epsilon_{kij}$. This gives the coupling and shows that the singlet has no diagonal spin-orbit energy. $\square$

The $J=1$ eigenvalues are $\Delta_1-\zeta$ and $\Delta_2-\zeta$. Put $\Sigma=\Delta_1+\Delta_2$ and $\Pi=\Delta_1\Delta_2$. The trace gives $X=\Sigma-\tfrac32\zeta$. The determinant gives

$$\Pi-\zeta\Sigma+\zeta^2=-\tfrac12\zeta X-\tfrac12\zeta^2=-\tfrac12\zeta\Sigma+\tfrac14\zeta^2,$$

or $3\zeta^2-2\Sigma\zeta+4\Pi=0$. The roots are real only for $\Delta_2/\Delta_1\ge5+2\sqrt6\approx9.9$; the model cannot reproduce a smaller ratio. The root that tends to $2\Delta_1$ for a distant singlet, and that applies whenever $X>\tfrac32\zeta$, is

$$\zeta=\tfrac13\left(\Sigma-\sqrt{\Sigma^2-12\Pi}\right). \tag{2}$$

The first row of the eigenvalue equation for the lower level, $(-\zeta/2-\Delta_1+\zeta)\alpha+\zeta\beta/\sqrt2=0$, gives

$$\frac\beta\alpha=\sqrt2\left(\frac{\Delta_1}{\zeta}-\frac12\right). \tag{3}$$

The mixed states are $|\tilde1_k\rangle=\alpha|1_k\rangle+\beta|s_k\rangle$ and $|\tilde s_k\rangle=-\beta|1_k\rangle+\alpha|s_k\rangle$.

## Lemma 2: the hyperfine elements

**Claim.** The electronic vector $\mathbf V=a_s\mathbf s_s+a_p\mathbf N$ satisfies

$$\langle0|V_i|\tilde1_k\rangle=h_1\delta_{ik},\qquad \langle0|V_i|\tilde s_k\rangle=h_2\delta_{ik},$$

and the hyperfine constants, defined by $\mathbf V\to A\mathbf J$ within a level, are

$$A(^3P_2)=\frac{a_s}{4}+\frac{2a_p}{5}, \tag{4}$$

$$A(^3P_1)=\frac{\alpha^2a_s}{4}+a_p-\frac{\alpha\beta}{\sqrt2}(a_s+a_p). \tag{5}$$

**Proof.** Write $\mathbf N=\mathbf l+\mathbf K$ with $K_i=Q_{ij}s_{p,j}$ and $Q_{ij}=3n_in_j-\delta_{ij}$. The average of $n_an_bn_in_j$ over the sphere is $(\delta_{ab}\delta_{ij}+\delta_{ai}\delta_{bj}+\delta_{aj}\delta_{bi})/15$. Since $p_a\propto\sqrt3\,n_a$,

$$\langle p_a|Q_{ij}|p_b\rangle=\tfrac35\left(\delta_{ai}\delta_{bj}+\delta_{aj}\delta_{bi}-\tfrac23\delta_{ab}\delta_{ij}\right). \tag{6}$$

From the action of $\mathbf l$ on the orbitals, $\langle p_a|l_il_j|p_b\rangle=\delta_{ij}\delta_{ab}-\delta_{aj}\delta_{bi}$. Hence (6) is the matrix of $-\tfrac35(l_il_j+l_jl_i-\tfrac43\delta_{ij})$. Within the triplet this gives

$$K_i=-\tfrac3{10}\left[l_i(\mathbf l\cdot\mathbf S)+(\mathbf l\cdot\mathbf S)l_i-\tfrac43S_i\right].$$

*Elements within a triplet level.* Since $L=S=1$, both $\mathbf l$ and $\mathbf S$ project to $\mathbf J/2$. Thus $\mathbf K\to-\tfrac3{10}(\lambda-\tfrac23)\mathbf J$, which is $\tfrac12\mathbf J$ for $J=1$ and $-\tfrac1{10}\mathbf J$ for $J=2$. Adding $\mathbf l\to\tfrac12\mathbf J$ gives $\mathbf N\to\mathbf J$ and $\tfrac25\mathbf J$. The s spin gives $\mathbf s_s\to\mathbf S/2\to\mathbf J/4$. This proves (4) and the pure triplet part of (5).

*Elements from $|0\rangle$ to the triplet.* Directly,

$$S_i|0\rangle=\frac{i}{\sqrt3}\epsilon_{ikj}T_jp_k=-\frac{i}{\sqrt3}\epsilon_{ijk}T_jp_k=-\sqrt{\tfrac23}\,|1_i\rangle. \tag{7}$$

Because $J_i|0\rangle=0$, the element of $l_i$ is minus that of $S_i$. The values of $\lambda$ on the two sides are $-2$ and $-1$, so

$$K_i\to-\tfrac3{10}\left[-3l_i-\tfrac43S_i\right]=-\tfrac3{10}\left[3-\tfrac43\right]S_i=-\tfrac12S_i .$$

Thus $N_i\to-\tfrac32S_i$ and $V_i\to CS_i$, whose element is $-\sqrt{2/3}\,C\delta_{ik}$.

*Elements from the singlet to the triplet.* The spin of the s electron gives $s_{s,i}|s_b\rangle=\tfrac12T_ip_b$. Equation (6) gives

$$K_i|s_b\rangle=-\tfrac3{10}\left[T_bp_i+\delta_{ib}T_jp_j-\tfrac23T_ip_b\right].$$

With $\langle0|T_ip_b\rangle=\delta_{ib}/\sqrt3$ and $\langle0|T_jp_j\rangle=\sqrt3$, the element of $K_i$ to $|0\rangle$ is $-\tfrac3{10}(1+3-\tfrac23)\delta_{ib}/\sqrt3=-\delta_{ib}/\sqrt3$. The orbital part keeps the spin singlet and contributes nothing. The sum is $D\delta_{ib}$. Combining it with the triplet element in the mixed states gives $h_1$ and $h_2$.

For $|1_k\rangle$, use $\langle1_k|T_ip_b\rangle=-i\epsilon_{kib}/\sqrt2$. Both $s_{s,i}$ and $K_i$ then have the element $-i\epsilon_{kib}/(2\sqrt2)$; for $K_i$ the factor is $-\tfrac3{10}(-1-\tfrac23)=\tfrac12$. Between the components of a vector state, $J_i$ has the element $i\epsilon_{kib}$. The cross coefficient is therefore $-(a_s+a_p)/(2\sqrt2)$, and it enters $A(^3P_1)$ with weight $2\alpha\beta$. Within the singlet only $\mathbf l=\mathbf J$ contributes, with weight $\beta^2a_p$. Since $\alpha^2+\beta^2=1$, (5) follows. $\square$

## Proof of the theorem

The electronic Zeeman operator is $bB[J_z+(g_s-1)S_z]$. Its first part annihilates $|0\rangle$. By (7) and $|1_z\rangle=\alpha|\tilde1_z\rangle-\beta|\tilde s_z\rangle$,

$$bB(L_z+g_sS_z)|0\rangle=-(g_s-1)bB\sqrt{\tfrac23}\left(\alpha|\tilde1_z\rangle-\beta|\tilde s_z\rangle\right).$$

There is no diagonal element, so the electronic shift begins at second order in the combined perturbation. The hyperfine operator gives

$$\mathbf I\cdot\mathbf V|0,m\rangle=\sum_k\left(h_1|\tilde1_k\rangle+h_2|\tilde s_k\rangle\right)I_k|m\rangle .$$

The Zeeman operator selects $k=z$, and $I_z|m\rangle=m|m\rangle$. The resulting operator is diagonal in $m$, so the degeneracy of $^3P_0$ causes no difficulty. The energy denominators are $-\Delta_1$ and $-\Delta_2$, and the two orders of the perturbations give a factor 2. Their cross term is

$$2(g_s-1)bBm\sqrt{\tfrac23}\left[\frac{-\alpha h_1}{-\Delta_1}+\frac{\beta h_2}{-\Delta_2}\right]=\kappa mB .$$

For $^1S_0$, both $L_z$ and $S_z$ give zero. Every cross term with one hyperfine and one electronic Zeeman factor then vanishes. The nuclear Zeeman energy is the same in both clock states and cancels when $\Delta m=0$. $\square$

**Remark 1: physical meaning.** To first order, the hyperfine field changes $|0\rangle$ by $-(h_1/\Delta_1)\sum_kI_k|\tilde1_k\rangle$, apart from the smaller singlet path. By (7), this gives the electrons a mean spin

$$\langle S_z\rangle=2\sqrt{\tfrac23}\,\frac{\alpha h_1}{\Delta_1}\,m,\qquad \langle L_z\rangle=-\langle S_z\rangle .$$

The total $\mathbf J$ has no first-order mean value, but spin and orbit have different $g$ factors. A magnetic moment tied to the nuclear spin remains.

**Remark 2: the electric quadrupole interaction.** Its electronic part has rank two and connects $J=0$ to $J=2$. The Zeeman operator has rank one and connects $J=0$ to $J=1$. Their cross term vanishes, so omitting the quadrupole interaction does not change (1).

## The numbers for strontium

The inputs are rounded measured values: $I=9/2$, $\Delta_1=5.60$ THz, $\Delta_2=221$ THz, $A(^3P_1)=-260$ MHz, $A(^3P_2)=-213$ MHz and $\mu_I=-1.09$ nuclear magnetons. Equation (2) gives

$$\zeta=\tfrac13\left(226.6-\sqrt{226.6^2-12\times5.60\times221}\right)\ \text{THz}=11.853\ \text{THz}.$$

Then (3) gives $\alpha=0.99924$ and $\beta=-0.03894$. The model places $^3P_2$ at $\tfrac32\zeta=17.8$ THz above $^3P_0$, compared with a rounded measured interval of 17.4 THz that was not used.

Equations (4) and (5) become, in MHz,

$$0.25a_s+0.4a_p=-213,\qquad 0.2771a_s+1.0275a_p=-260,$$

with solution $a_s=-786.6$ MHz and $a_p=-40.9$ MHz. Hence $C=-332.0$ MHz, $D=-203.5$ MHz, and

$$h_1=0.8165\times0.99924\times332.0+0.03894\times203.5=278.8\ \text{MHz}.$$

Similarly, $h_2=-192.8$ MHz. The amplitude of $^3P_1$, $F=I$ in the clock state is

$$\frac{|h_1|\sqrt{I(I+1)}}{\Delta_1}=\frac{278.8\times4.975}{5.60\times10^6}=2.48\times10^{-4},$$

because $\sum_kI_k^2=I(I+1)$. With $g_s=2.002319$ and $b=1.399624$ MHz/G, the prefactor in (1) is $2.291\times10^6$ Hz/G. The $^3P_1$ path gives

$$2.291\times10^6\times\frac{0.99924\times278.8}{5.60\times10^6}\ \text{Hz/G}\approx114\ \text{Hz/G},$$

while the $^1P_1$ path gives $-0.08$ Hz/G. The shift is thus due to the $^3P_1$ level, although the small singlet part of that level affects its size.

Diagonalizing the 120-state matrix of $H$ at $B=\pm1000$ G, taking the part of the energy odd in $B$ and subtracting the nuclear term gives $\kappa$ for each $m$. The largest difference from (1) is 0.0002 Hz/G. This is the net effect, for these inputs, of the neglected higher orders and of rounding. The two main terms of second order in the hyperfine interaction are larger, $+0.0052$ and $-0.0054$ Hz/G, and nearly cancel. The comparison says nothing about neglected configurations.

The nuclear slope $-\mu_I/(Ih)$ is positive because $\mu_I$ is negative, and it adds to $\kappa$. In the present sign convention $g(^1S_0)=1.32\times10^{-4}$ and $g(^3P_0)=2.13\times10^{-4}$. At $m=9/2$ and $B=0.1$ G the clock line moves by

$$113.9\times4.5\times0.1\ \text{Hz}\approx51\ \text{Hz}.$$

The line from $m=-9/2$ moves by the same amount downward, so the two are about 102 Hz apart.

## Limits and reliability

**The contact limit.** Set $\beta=0$ and $a_p=0$. Then $a_s=4A(^3P_1)$, $C=2A(^3P_1)$, and (1) reduces to

$$\kappa_{\rm contact}=-\frac83(g_s-1)b\,\frac{A(^3P_1)}{\Delta_1}.$$

This gives 174 Hz/G, far above the fuller result. Equation (5) shows why. Of the $-260$ MHz in $A(^3P_1)$, the pure triplet contact term supplies about $-196$ MHz, the p electron $-41$ MHz and the singlet-triplet cross term $-23$ MHz. Assigning the whole constant to contact coupling makes $a_s$ too large in magnitude. In addition, $a_p$ has the same sign as $a_s$ in the diagonal constant but opposes it in $C$. The magnitude of $C$ falls from 520 MHz in the contact estimate to 332 MHz.

**Sensitivity.** Raising $A(^3P_2)$ by 1 MHz, to $-212$ MHz, changes $\kappa$ by $-2.2$ Hz/G. Reducing $|\beta|$ by 25%, with the intervals held fixed and $a_s,a_p$ fitted again, gives 106 Hz/G. Using the unrounded measured intervals and constants ($A(^3P_1)=-260.08$ MHz, $A(^3P_2)=-212.77$ MHz) lowers $\kappa$ by about 0.7 Hz/G, to 113.2 Hz/G. The fitted parameters also predict $A(^1P_1)=\beta^2a_s/4+a_p+\alpha\beta(a_s+a_p)/\sqrt2=-18$ MHz, whereas the measured constant is about $-3.4$ MHz. Fitting $a_s,a_p$ to this constant together with $A(^3P_2)$ or with $A(^3P_1)$ gives 126 or 130 Hz/G. Two hyperfine parameters therefore cannot match all three measured constants, and the measured $\kappa$ is about 108 Hz/G. These variations are not error bars. They show that the decimals of 113.9 Hz/G belong to the model with these inputs and do not measure its accuracy for real strontium.

**Higher orders in the ground state.** At second order in the hyperfine interaction, even a singlet S state can acquire an electronic slope. Consider two s spins, one coupled to the nucleus by $a_s$, with a triplet at height $\Delta$. The admixed state is $-(a_s/2\Delta)\sum_kT_kI_k|m\rangle$. Its Zeeman energy contains $i\epsilon_{zlk}I_kI_l=I_z$, so the slope is $g_sb(a_s/2\Delta)^2$. Even with $\Delta$ set as low as 5.60 THz, this is 0.014 Hz/G. It illustrates the suppression, but is not a calculation of the real ground state.

**Stronger fields.** Two Zeeman factors give $^3P_0$ the quadratic shift

$$-\tfrac23(g_s-1)^2b^2B^2\left(\frac{\alpha^2}{\Delta_1}+\frac{\beta^2}{\Delta_2}\right).$$

It does not depend on $m$ at this order, so half the difference between the $+m$ and $-m$ line frequencies isolates $\kappa mB$. The expansion requires both $bB$ and the hyperfine energies to be small compared with $\Delta_1$. When they are not, the full matrix must be diagonalized.

**Lines with $\Delta m=\pm1$.** Here the nuclear part no longer cancels. If $m$ labels the ground sublevel, the shift is $\kappa mB\pm(\kappa-\mu_I/(Ih))B$. The second term is, up to its sign, the full slope of $^3P_0$, about 299 Hz/G, times the field.
